# Surface line heater on an anisotropic crystal: effective conductivity and depth: verification in Python

```python
"""
Result under test: a line heater along y on the surface z=0 of a crystal with
conductivities kx (in plane, across the heater) and kz (depth) gives the surface
temperature of an isotropic crystal with k_eff = sqrt(kx*kz).  A cold plane at
depth H then acts as if at depth H_eff = H*sqrt(kx/kz).  For a uniform strip of
width w << H_eff the centre rise is
    P/(pi*k_eff) * (1 + ln(8*H_eff/(pi*w))),   P = power per heater length.
All quantities are in SI units inside the program.  Material values are rough
typical ones for gallium oxide with the [010] axis along the depth.
"""
import numpy as np
import sympy as sp
from scipy import sparse
from scipy.integrate import quad, trapezoid
from scipy.sparse.linalg import spsolve
from scipy.special import k0

um = 1e-6
kx, ky, kz = 12.0, 14.0, 25.0       # W/(m K)
P = 1000.0                          # W/m, equal to 1 W/mm
w, H, L = 2*um, 100*um, 300*um      # strip width, wafer thickness, finger length
T_base = 300.0                      # K
n_exp = 1.2                         # conductivity varies as (T_base/T)**n_exp
mount = 4e-7                        # m^2 K/W, die-attach resistance
film_t, film_k = 0.3*um, 300.0      # gold film thickness and conductivity
sheet = film_t*film_k               # W/K, lateral sheet conductance
heat_cap, sound = 3e6, 5e3          # J/(m^3 K), m/s


def effective(kx_, kz_):
    return np.sqrt(kx_*kz_), H*np.sqrt(kx_/kz_)


def strip_rise(k, depth):
    return P/(np.pi*k)*(1 + np.log(8*depth/(np.pi*w)))


def graded_edges(length, first, growth=1.05):
    n = int(np.ceil(np.log(1 + length*(growth - 1)/first)/np.log(growth)))
    widths = growth**np.arange(n)
    return np.concatenate([[0.0], length*np.cumsum(widths)/widths.sum()])


def finite_volume(kx_, kz_, exponent=0.0, r_mount=0.0, s_film=0.0):
    """Heat balance in real coordinates; returns x centres and surface rise."""
    half = w/2
    far = 8*H*max(1.0, np.sqrt(kx_/kz_))
    xe = np.concatenate([np.linspace(0, half, 26),
                         half + graded_edges(far, 0.04*um)[1:]])
    ze = graded_edges(H, 0.02*um)
    dx, dz = np.diff(xe), np.diff(ze)
    xc, zc = (xe[1:] + xe[:-1])/2, (ze[1:] + ze[:-1])/2
    nx, nz = len(dx), len(dz)
    flux = np.where(xc < half, P/w, 0.0)
    source = np.zeros((nx, nz))
    source[:, 0] = flux*dx
    rise = np.zeros((nx, nz))
    for _ in range(18 if exponent else 1):
        f = (T_base/(T_base + rise))**exponent
        cx = kx_*dz[None, :]/np.diff(xc)[:, None]*(f[1:] + f[:-1])/2
        cx[:, 0] += s_film/np.diff(xc)
        cz = kz_*dx[:, None]/np.diff(zc)[None, :]*(f[:, 1:] + f[:, :-1])/2
        diag = np.zeros((nx, nz))
        diag[1:] += cx
        diag[:-1] += cx
        diag[:, 1:] += cz
        diag[:, :-1] += cz
        diag[:, -1] += dx/((H - zc[-1])/(kz_*f[:, -1]) + r_mount)
        up = np.zeros((nx, nz))
        up[:, :-1] = cz
        off_z, off_x = -up.ravel()[:-1], -cx.ravel()
        A = sparse.diags([diag.ravel(), off_z, off_z, off_x, off_x],
                         [0, 1, -1, nz, -nz], format="csc")
        new = spsolve(A, source.ravel()).reshape(nx, nz)
        change = np.max(np.abs(new - rise))
        rise = new
    if exponent:
        assert change < 1e-3
    surface = rise[:, 0].copy()
    if s_film == 0:
        surface += flux*dz[0]/(2*kz_*f[:, 0])
    return xc, surface


k_eff, H_eff = effective(kx, kz)
peak = strip_rise(k_eff, H_eff)

# The line-source field obeys the heat equation and carries the full power.
x, z, a, b = sp.symbols("x z a b", positive=True)
field = -sp.log(x**2/a + z**2/b)/(2*sp.pi*sp.sqrt(a*b))
assert sp.simplify(a*sp.diff(field, x, 2) + b*sp.diff(field, z, 2)) == 0
flux_x = sp.lambdify((x, z, a, b), -a*sp.diff(field, x))
flux_z = sp.lambdify((x, z, a, b), -b*sp.diff(field, z))


def radial_flux(angle):
    c, s = np.cos(angle), np.sin(angle)
    return flux_x(c, s, kx, kz)*c + flux_z(c, s, kx, kz)*s


power_fraction = quad(radial_flux, 0, np.pi)[0]
assert abs(power_fraction - 1) < 1e-8

# Unstretched finite volumes against the closed form; other means must fail.
table = []
for p, d in [(kx, kz), (kz, kx), (40.0, 4.0)]:
    xc, surf = finite_volume(p, d)
    g, depth = effective(p, d)
    formula = strip_rise(g, depth)
    assert abs(surf[0]/formula - 1) < 5e-3
    for rival in ((p + d)/2, 2*p*d/(p + d)):
        assert abs(surf[0]/strip_rise(rival, depth) - 1) > 0.05
    t5, t10 = np.interp(np.log([5*um, 10*um]), np.log(xc), surf)
    k_read = P*np.log(2)/(np.pi*(t5 - t10))
    assert abs(k_read/g - 1) < 0.015
    table.append((p, d, g, k_read, formula, surf[0]))

# Tilted principal axes: solve the original depth equation for each wave number.
tilt = np.radians(30)
c, s = np.cos(tilt), np.sin(tilt)
kxx, kzz, kxz = kx*c*c + kz*s*s, kx*s*s + kz*c*c, (kz - kx)*s*c
H_tilt = H*k_eff/kzz
for q in (-3e4, -1e4, 1e4, 3e4):
    roots = np.roots([kzz, 2j*q*kxz, -q*q*kxx])
    M = np.array([-(kzz*roots + 1j*q*kxz), np.exp(roots*H)])
    response = np.linalg.solve(M, np.array([1.0, 0.0])).sum()
    expected = np.tanh(abs(q)*H_tilt)/(k_eff*abs(q))
    assert abs(response/expected - 1) < 1e-8

# Conductivity falling with temperature, by the Kirchhoff variable.
hot = T_base*(1 - (n_exp - 1)*peak/T_base)**(-1/(n_exp - 1)) - T_base
hot_fv = finite_volume(kx, kz, exponent=n_exp)[1][0]
assert abs(hot_fv/hot - 1) < 7e-3


def fourier_rise(r_mount=0.0, s_film=0.0):
    """Strip-centre rise with die-attach resistance and a full surface film."""
    step = 1e-3
    u = (np.arange(2_000_000) + 0.5)*step
    q = u/(w/2)
    t, m = np.tanh(q*H_eff), k_eff*q*r_mount
    slab = (t + m)/(1 + m*t)/(k_eff*q)
    return P/np.pi*np.sum(np.sin(u)/u*slab/(1 + s_film*q*q*slab))*step/(w/2)


assert abs(fourier_rise()/peak - 1) < 1e-3
with_mount, with_film = fourier_rise(r_mount=mount), fourier_rise(s_film=sheet)
mount_fv = finite_volume(kx, kz, r_mount=mount)[1][0]
mount_base_fv = table[0][5]
film_fv = finite_volume(kx, kz, s_film=sheet)[1][0]
assert abs((mount_fv - mount_base_fv)/(with_mount - fourier_rise()) - 1) < 0.03
assert abs(film_fv/with_film - 1) < 0.01


def point_kernel(x_, y_):
    """Surface rise per watt for a point source on the slab, by depth modes."""
    rho = np.sqrt(kz*(x_**2/kx + y_**2/ky))
    modes = (np.arange(40) + 0.5)*np.pi/H
    return sum(k0(m*rho) for m in modes)/(np.pi*H*np.sqrt(kx*ky))


def line_rise(x_):
    return -P/(np.pi*k_eff)*np.log(np.tanh(np.pi*x_/(4*H_eff)))


gap = 50*um
y = np.linspace(-3000*um, 3000*um, 12001)
neighbour = line_rise(gap)
assert abs(P*trapezoid(point_kernel(gap, y), y)/neighbour - 1) < 1e-5
y = np.linspace(L/2, L/2 + 30*H, 12001)
end_loss = 2*P*trapezoid(point_kernel(0.0, y), y)

mean_path = 3*k_eff/(heat_cap*sound)
ballistic = 4*(P/w)/(heat_cap*sound)
naive = strip_rise(k_eff, H)

print(f"kx, ky, kz = {kx:.0f}, {ky:.0f}, {kz:.0f} W/(m K)")
print(f"power per length = {P/1000:.1f} W/mm")
print(f"strip width = {w/um:.1f} um, wafer thickness = {H/um:.0f} um")
print(f"finger length = {L/um:.0f} um, base temperature = {T_base:.0f} K")
print(f"geometric mean k_eff = {k_eff:.2f} W/(m K)")
print(f"arithmetic mean = {(kx+kz)/2:.2f} W/(m K)")
print(f"harmonic mean = {2*kx*kz/(kx+kz):.2f} W/(m K)")
print(f"depth stretch factor sqrt(kx/kz) = {H_eff/H:.4f}")
print(f"effective depth H_eff = {H_eff/um:.2f} um")
print(f"temperature scale P/(pi k_eff) = {P/(np.pi*k_eff):.2f} K")
print(f"bracket 1+ln(8 H_eff/(pi w)) = {peak*np.pi*k_eff/P:.3f}")
print(f"strip-centre rise = {peak:.1f} K")
print(f"thermal resistance times length = {peak/P*1000:.1f} K mm/W")
print(f"rise if real depth is kept by mistake = {naive:.1f} K")
print(f"error of that mistake = {naive-peak:.1f} K")
print(f"line-source power through half circle / P = {power_fraction:.8f}")
for p, d, g, kr, fo, fv in table:
    print(f"kx={p:.0f}, kz={d:.0f} W/(m K): k_eff={g:.2f}, "
          f"read from surface={kr:.2f} W/(m K)")
    print(f"   centre rise: formula={fo:.2f} K, finite volumes={fv:.2f} K")
print(f"tilt {np.degrees(tilt):.0f} deg: kxx={kxx:.2f}, kzz={kzz:.2f}, "
      f"kxz={kxz:.2f} W/(m K)")
print(f"   sqrt(det)={np.sqrt(kxx*kzz-kxz**2):.2f} W/(m K), "
      f"effective depth={H_tilt/um:.2f} um")
print(f"   centre rise with tilt = {strip_rise(k_eff, H_tilt):.1f} K")
print(f"conductivity exponent = {n_exp:.1f}")
print(f"rise with k(T): Kirchhoff={hot:.1f} K, finite volumes={hot_fv:.1f} K")
print(f"gold film = {film_t/um:.1f} um, {film_k:.0f} W/(m K)")
print(f"film spreading length = {sheet/k_eff/um:.2f} um")
print(f"rise with full film: Fourier={with_film:.1f} K, "
      f"finite volumes={film_fv:.1f} K")
print(f"die-attach resistance = {mount*1e6:.1f} mm^2 K/W")
print(f"added rise from die attach, single finger = {with_mount-fourier_rise():.2f} K")
print(f"centre cooling from finite finger length = {end_loss:.2f} K")
print(f"rise caused by equal finger {gap/um:.0f} um away = {neighbour:.1f} K")
print(f"heat capacity = {heat_cap/1e6:.1f} MJ/(m^3 K), "
      f"sound speed = {sound/1000:.1f} km/s")
print(f"mean free path if all heat capacity moves at sound speed = {mean_path*1e9:.1f} nm")
print(f"ballistic added rise on the same assumption, likely too low = {ballistic:.2f} K")
print(f"depth diffusion time H^2 C/kz = {H*H*heat_cap/kz*1000:.2f} ms")
print("tests ok")
```

Printed output:

```
kx, ky, kz = 12, 14, 25 W/(m K)
power per length = 1.0 W/mm
strip width = 2.0 um, wafer thickness = 100 um
finger length = 300 um, base temperature = 300 K
geometric mean k_eff = 17.32 W/(m K)
arithmetic mean = 18.50 W/(m K)
harmonic mean = 16.22 W/(m K)
depth stretch factor sqrt(kx/kz) = 0.6928
effective depth H_eff = 69.28 um
temperature scale P/(pi k_eff) = 18.38 K
bracket 1+ln(8 H_eff/(pi w)) = 5.480
strip-centre rise = 100.7 K
thermal resistance times length = 100.7 K mm/W
rise if real depth is kept by mistake = 107.4 K
error of that mistake = 6.7 K
line-source power through half circle / P = 1.00000000
kx=12, kz=25 W/(m K): k_eff=17.32, read from surface=17.27 W/(m K)
   centre rise: formula=100.70 K, finite volumes=100.73 K
kx=25, kz=12 W/(m K): k_eff=17.32, read from surface=17.21 W/(m K)
   centre rise: formula=114.19 K, finite volumes=114.23 K
kx=40, kz=4 W/(m K): k_eff=12.65, read from surface=12.56 W/(m K)
   centre rise: formula=176.10 K, finite volumes=176.17 K
tilt 30 deg: kxx=15.25, kzz=21.75, kxz=5.63 W/(m K)
   sqrt(det)=17.32 W/(m K), effective depth=79.63 um
   centre rise with tilt = 103.3 K
conductivity exponent = 1.2
rise with k(T): Kirchhoff=124.6 K, finite volumes=124.7 K
gold film = 0.3 um, 300 W/(m K)
film spreading length = 5.20 um
rise with full film: Fourier=61.5 K, finite volumes=61.5 K
die-attach resistance = 0.4 mm^2 K/W
added rise from die attach, single finger = 1.76 K
centre cooling from finite finger length = 0.61 K
rise caused by equal finger 50 um away = 12.3 K
heat capacity = 3.0 MJ/(m^3 K), sound speed = 5.0 km/s
mean free path if all heat capacity moves at sound speed = 3.5 nm
ballistic added rise on the same assumption, likely too low = 0.13 K
depth diffusion time H^2 C/kz = 1.20 ms
tests ok
```
